# Slow proton–hydrogen charge exchange: sine-squared law and logarithmic cross section: a numerical check

```python
# Resonant charge exchange H+ + H(1s) -> H(1s) + H+ (Hartree atomic units).
# Result under test: P = sin^2(eta), eta = F(b)/v,
#   F(b) = (1/2) integral of [E_u - E_g](sqrt(b^2+z^2)) dz over the whole path,
#   sigma ~ (pi/2) b_c^2 with F(b_c) = v exp(-gamma)/2, and, once the ripple
#   in sigma(v) from paths near b = 0 is averaged out,
#   d sqrt(sigma)/d ln v ~ -sqrt(pi/2)/alpha, alpha = -d ln F/db at b_c.
# b: impact parameter, v: relative speed, R: proton separation,
# E_g, E_u: lowest even and odd electronic levels of H2+.
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.integrate import simpson, quad
from scipy.optimize import brentq
from scipy.special import kv
from scipy import constants as const

# ---------- 1. sine-squared law against a full wave-packet solution ----------
# One electron, two moving wells -1/cosh^2(x -+ R/2), R(t)=sqrt(b^2+v^2 t^2).
n_grid, box = 256, 44.0
x = (np.arange(n_grid) - n_grid / 2 + 0.5) * box / n_grid
dx = box / n_grid
k = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
kinetic = np.fft.ifft((k**2 / 2)[:, None]
                      * np.fft.fft(np.eye(n_grid), axis=0), axis=0).real
kinetic = (kinetic + kinetic.T) / 2


def wells(R):
    return -1 / np.cosh(x - R / 2)**2 - 1 / np.cosh(x + R / 2)**2


R_model = np.arange(1.5, 16.6, 0.5)
gap_model = []
for R in R_model:
    e = eigh(kinetic + np.diag(wells(R)), eigvals_only=True,
             subset_by_index=[0, 1])
    gap_model.append(e[1] - e[0])
log_gap_model = CubicSpline(R_model, np.log(gap_model))
b_model = np.array([2.0, 3.0, 4.0, 5.0, 6.0])


def wave_packet_transfer(v, z_end=14.0, dt_goal=0.05):
    t_end = z_end / v
    steps = int(np.ceil(2 * t_end / dt_goal))
    dt = 2 * t_end / steps
    R0 = np.sqrt(b_model**2 + z_end**2)[:, None]
    well_speed = v * z_end / (2 * R0)      # left well moves to the right
    psi = np.exp(1j * well_speed * x) / np.cosh(x + R0 / 2) / np.sqrt(2)
    half = np.exp(-0.25j * dt * k**2)
    full = half**2
    psi_k = np.fft.fft(psi, axis=1) * half
    for j in range(steps):
        t = -t_end + (j + 0.5) * dt
        R = np.sqrt(b_model**2 + (v * t)**2)[:, None]
        psi = np.fft.ifft(psi_k, axis=1) * np.exp(-1j * dt * wells(R))
        psi_k = np.fft.fft(psi, axis=1) * full
    psi = np.fft.ifft(psi_k / half, axis=1)
    return np.sum(np.abs(psi[:, x > 0])**2, axis=1) * dx


def sine_squared_model(v, z_end=14.0):
    z = np.linspace(0, z_end, 2001)
    R = np.sqrt(b_model[:, None]**2 + z**2)
    return np.sin(simpson(np.exp(log_gap_model(R)), x=z, axis=1) / v)**2


print("Two moving wells: transfer probability")
model_error = {}
for v in (0.4, 0.05):
    p_wave, p_sine = wave_packet_transfer(v), sine_squared_model(v)
    model_error[v] = np.max(np.abs(p_wave - p_sine))
    if v == 0.05:
        for b, p1, p2 in zip(b_model, p_wave, p_sine):
            print(f" v=0.05 b={b:.0f} a.u.: wave packet {p1:.4f}, sin^2 {p2:.4f}")
    print(f" v={v} a.u.: largest difference {model_error[v]:.4f}")
assert model_error[0.05] < 0.03
assert model_error[0.05] < model_error[0.4]   # adiabatic law improves as v falls

# ---------- 2. H2+ levels in prolate spheroidal coordinates ----------


def h2plus(R, odd, n_rad=12, n_ang=15):
    """Lowest level of given parity; coefficients[radial, angular]."""
    a = R / 2 * np.sqrt(1 + 2 / (R + 1))
    s, w = laguerre.laggauss(40)
    xi = 1 + s / (2 * a)
    f = laguerre.lagvander(s, n_rad - 1).T
    df = laguerre.lagval(s, laguerre.lagder(np.eye(n_rad))) - f / 2
    s0 = np.eye(n_rad) / (2 * a)
    x1 = (f * w * xi) @ f.T / (2 * a)
    x2 = (f * w * xi**2) @ f.T / (2 * a)
    kin = (df * w * (xi**2 - 1)) @ df.T * 2 * a
    ell = 2 * np.arange(n_ang) + odd
    y, wy = legendre.leggauss(60)
    p = legendre.legvander(y, ell[-1])[:, ell].T * np.sqrt(ell + 0.5)[:, None]
    y2 = (p * wy * y**2) @ p.T
    one = np.eye(n_ang)
    H = (R / 4 * (np.kron(kin, one) + np.kron(s0, np.diag(ell * (ell + 1.0))))
         - R**2 / 2 * np.kron(x1, one))
    S = R**3 / 8 * (np.kron(x2, one) - np.kron(s0, y2))
    e, c = eigh(H, S, subset_by_index=[0, 0])
    return e[0], c[:, 0].reshape(n_rad, n_ang), ell, a, x2


def splitting(R, **size):
    return h2plus(R, 1, **size)[0] - h2plus(R, 0, **size)[0]


for R in (0.5, 2.0, 8.0, 18.0):              # basis convergence
    assert abs(splitting(R, n_rad=15, n_ang=17) / splitting(R) - 1) < 1e-3
gap_united = 2.0**2 / 2 * (1 - 1 / 4)        # He+ 2p minus 1s at R = 0
assert abs(splitting(0.1) - gap_united) < 0.05

print("H2+ splitting E_u-E_g (hartree) and ratio to 4R exp(-R-1)")
for R in (2.0, 8.0, 12.0, 16.0):
    d = splitting(R)
    ratio = d / (4 * R * np.exp(-R - 1))
    print(f" R={R:.0f} bohr: {d:.5e}, ratio {ratio:.4f}")
    if R >= 8:
        assert abs(ratio - 1) < 0.05

# Midplane identity and distortion of the atomic tail by the other proton
for R in (8.0, 16.0):
    eg, cg, lg, a, x2 = h2plus(R, 0)
    eu, cu, lu, _, _ = h2plus(R, 1)
    y, wy = legendre.leggauss(60)
    y, wy = (y + 1) / 2, wy / 2              # half space: 0 < eta < 1

    def angular(l, at, slope=False):
        out = []
        for q in l:
            series = legendre.Legendre.basis(q)
            series = series.deriv() if slope else series
            out.append(series(at) * np.sqrt(q + 0.5))
        return np.array(out)

    pg, pu = angular(lg, y), angular(lu, y)
    o0, o2 = (pg * wy) @ pu.T, (pg * wy * y**2) @ pu.T
    overlap = R**3 / 8 * (np.sum((cg.T @ x2 @ cu) * o0)
                          - np.sum((cg.T @ cu) * o2) / (2 * a))
    g_mid = cg @ angular(lg, 0.0)
    u_slope = cu @ angular(lu, 0.0, True)
    surface = R / 2 * (g_mid @ u_slope) / (2 * a)
    from_surface = abs(surface / (2 * overlap))
    assert abs(from_surface / (eu - eg) - 1) < 5e-3
    distortion = abs(g_mid.sum()) / np.sqrt(4 * np.pi) * np.sqrt(np.pi) * np.exp(R / 2)
    print(f" R={R:.0f}: midplane formula {from_surface:.5e} hartree, "
          f"half-space overlap {abs(overlap):.5f}")
    print(f" R={R:.0f}: tail distortion at midpoint {distortion:.4f}")
distortion_limit = 2 * np.exp(-0.5)
print(f" predicted large-R distortion {distortion_limit:.4f}")
assert abs(distortion / distortion_limit - 1) < 0.08

# ---------- 3. path integral of the splitting ----------
R_table = np.concatenate([np.arange(0.1, 2.0, 0.2), np.arange(2.0, 18.1, 0.5)])
gaps = np.array([splitting(R) for R in R_table])
R_all = np.append(0.0, R_table)
scaled = CubicSpline(R_all, np.log(np.append(gap_united, gaps)) + R_all)
R_last = R_table[-1]


def gap(R):
    inside = np.minimum(R, R_last)
    return np.exp(scaled(inside) - R) * np.maximum(R / R_last, 1.0)


z, wz = legendre.leggauss(200)
z, wz = 12.5 * (z + 1), 12.5 * wz
b_table = np.arange(0, 22.01, 0.05)
F_table = gap(np.sqrt(b_table[:, None]**2 + z**2)) @ wz
log_F = CubicSpline(b_table, np.log(F_table))


def F_bessel(b):
    return 2 / np.e * b**2 * (kv(0, b) + kv(2, b))


print("Path integral F(b) (a.u.)")
for b in (6.0, 8.0, 10.0):
    direct = quad(lambda q: 4 * np.hypot(b, q) * np.exp(-np.hypot(b, q) - 1),
                  0, 40, epsabs=1e-13, epsrel=1e-10)[0]
    assert abs(direct / F_bessel(b) - 1) < 1e-7
    exact_F = np.exp(log_F(b))
    assert abs(exact_F / F_bessel(b) - 1) < 0.05
    print(f" b={b:.0f} bohr: H2+ levels {exact_F:.5e}, Bessel {F_bessel(b):.5e}")
alpha_10 = -log_F(10.0, 1)
print(f" decay rate at b=10: {alpha_10:.4f}, 1-3/(2b): {1 - 0.15:.4f} 1/bohr")
assert abs(alpha_10 - (1 - 3 / 20)) < 0.03

# ---------- 4. cross section ----------
C = 200.0                                     # purely exponential phase
b_fine = np.linspace(0, 30, 150001)
sigma_exp = 2 * np.pi * simpson(b_fine * np.sin(C * np.exp(-b_fine))**2, x=b_fine)
sigma_formula = np.pi / 2 * ((np.log(2 * C) + np.euler_gamma)**2 - np.pi**2 / 12)
print(f"Exponential phase C=200: integral {sigma_exp:.5f}, "
      f"formula {sigma_formula:.5f} bohr^2")
assert abs(sigma_exp - sigma_formula) < 1e-3

eta_c = np.exp(-np.euler_gamma) / 2
b_fine = np.linspace(0, 22, 44001)
F_fine = np.exp(log_F(b_fine))


def cross_section(v):
    return 2 * np.pi * simpson(b_fine * np.sin(F_fine / v)**2, x=b_fine)


def critical_b(v):
    return brentq(lambda b: log_F(b) - np.log(eta_c * v), 2, 21)


v_fit = np.geomspace(0.03, 0.3, 13)
root_sigma = np.sqrt([cross_section(v) for v in v_fit])
slope, intercept = np.polyfit(np.log(v_fit), root_sigma, 1)
residual = root_sigma - intercept - slope * np.log(v_fit)
mass = const.physical_constants['proton-electron mass ratio'][0]
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
bohr_cm = const.physical_constants['Bohr radius'][0] * 100
print(f"Critical phase exp(-gamma)/2 = {eta_c:.5f} rad")
print("v (a.u.), lab energy (eV), b_c (bohr), sigma, pi b_c^2/2 (bohr^2), line")
for v in (0.03, 0.05, 0.1, 0.2, 0.3):
    bc, sig = critical_b(v), cross_section(v)
    estimate = np.pi * bc**2 / 2
    line = (intercept + slope * np.log(v))**2
    print(f" {v:.2f} {mass * v**2 / 2 * hartree_ev:8.1f} {bc:.4f} "
          f"{sig:.3f} {estimate:.3f} {line:.3f}")
    assert abs(estimate / sig - 1) < 0.06
print("Phase and probability at v=0.1 a.u.")
for b in (4.0, 6.0, 8.0, 10.0):
    eta = np.exp(log_F(b)) / 0.1
    print(f" b={b:.0f} bohr: eta={eta:.5f} rad, P={np.sin(eta)**2:.5f}")
print(f"sigma(v=0.1) = {cross_section(0.1) * bohr_cm**2:.4e} cm^2")

v_mid = np.sqrt(v_fit[0] * v_fit[-1])
predicted = [np.sqrt(np.pi / 2) / log_F(critical_b(v), 1)
             for v in (v_fit[0], v_mid, v_fit[-1])]
print(f"Fit sqrt(sigma)=A-B ln v: A={intercept:.4f}, B={-slope:.4f} bohr")
print(f"Largest departure from line {np.max(np.abs(residual)):.4f} bohr")
print(f"Largest relative departure {100 * np.max(np.abs(residual / root_sigma)):.3f} %")
print("Predicted B at v=0.03, {:.4f}, 0.3: {:.4f}, {:.4f}, {:.4f} bohr".format(
    v_mid, *[-q for q in predicted]))
assert np.max(np.abs(residual / root_sigma)) < 0.02
assert abs(slope / predicted[1] - 1) < 0.05
print("no test failed")
```

Running it gives:

```
Two moving wells: transfer probability
 v=0.4 a.u.: largest difference 0.1115
 v=0.05 b=2 a.u.: wave packet 0.8090, sin^2 0.7969
 v=0.05 b=3 a.u.: wave packet 0.0051, sin^2 0.0066
 v=0.05 b=4 a.u.: wave packet 0.5450, sin^2 0.5397
 v=0.05 b=5 a.u.: wave packet 0.9978, sin^2 0.9980
 v=0.05 b=6 a.u.: wave packet 0.3626, sin^2 0.3613
 v=0.05 a.u.: largest difference 0.0121
H2+ splitting E_u-E_g (hartree) and ratio to 4R exp(-R-1)
 R=2 bohr: 4.35100e-01, ratio 1.0924
 R=8 bohr: 3.96437e-03, ratio 1.0039
 R=12 bohr: 1.10412e-04, ratio 1.0177
 R=16 bohr: 2.69771e-06, ratio 1.0182
 R=8: midplane formula 3.96437e-03 hartree, half-space overlap 0.49829
 R=8: tail distortion at midpoint 1.3304
 R=16: midplane formula 2.69771e-06 hartree, half-space overlap 0.50000
 R=16: tail distortion at midpoint 1.2755
 predicted large-R distortion 1.2131
Path integral F(b) (a.u.)
 b=6 bohr: H2+ levels 7.65666e-02, Bessel 7.77658e-02
 b=8 bohr: H2+ levels 1.57395e-02, Bessel 1.56232e-02
 b=10 bohr: H2+ levels 2.93550e-03, Bessel 2.89079e-03
 decay rate at b=10: 0.8567, 1-3/(2b): 0.8500 1/bohr
Exponential phase C=200: integral 66.48409, formula 66.48410 bohr^2
Critical phase exp(-gamma)/2 = 0.28073 rad
v (a.u.), lab energy (eV), b_c (bohr), sigma, pi b_c^2/2 (bohr^2), line
 0.03     22.5 8.7553 118.942 120.409 119.633
 0.05     62.5 8.1394 102.580 104.066 102.552
 0.10    249.8 7.2862 81.943 83.391 81.477
 0.20    999.3 6.4057 62.945 64.454 62.823
 0.30   2248.4 5.8737 52.434 54.193 53.034
Phase and probability at v=0.1 a.u.
 b=4 bohr: eta=3.17809 rad, P=0.00133
 b=6 bohr: eta=0.76567 rad, P=0.48027
 b=8 bohr: eta=0.15740 rad, P=0.02457
 b=10 bohr: eta=0.02935 rad, P=0.00086
sigma(v=0.1) = 2.2946e-15 cm^2
Fit sqrt(sigma)=A-B ln v: A=5.3712, B=1.5874 bohr
Largest departure from line 0.0413 bohr
Largest relative departure 0.570 %
Predicted B at v=0.03, 0.0949, 0.3: 1.4995, 1.5611, 1.6675 bohr
no test failed
```
